# Elastic Energy of a Released Bilayer: Flat Sharing and Spherical Bending

## Problem

Two bonded layers have the same thickness $h$ and the same biaxial modulus $M=E/(1-\nu)$, where $E$ is Young's modulus and $\nu$ Poisson's ratio. Unbonded, the upper layer would be larger than the lower by a small strain $\varepsilon$ in every in-plane direction. The pair is released from its support.

(a) Find the elastic energy per area when the pair may expand in its plane but is held flat.

(b) Show that free bending with small deflection removes 75 percent of that energy, and that the preferred shape is spherical.

(c) Evaluate the energies, curvature and stresses for a disc of radius $a=2000$ nm with $h=50$ nm, $\varepsilon=0.20$ percent and the modulus of (001) silicon. Use the rough elastic constants $c_{11}=166$ GPa and $c_{12}=64$ GPa.

(d) A sphere cannot be formed from a flat sheet without stretching. Estimate how much this changes the answer for the disc, and when the spherical shape becomes unstable.

Assume linear elasticity, a coherent interface and no surface stress. In (a) and (b) the disc is much wider than it is thick, so its rim is ignored, and the stretching treated in (d) is neglected.

## Hints

1. Measure height $z$ from the interface, which is the midplane. What strain does a uniform curvature add at height $z$?
2. Elastic strain is measured from each layer's own natural size, so the misfit is subtracted in the upper layer alone.
3. Two equal in-plane stresses do work. Check whether the energy density contains a factor $1/2$.
4. For the shape, split the two in-plane strains into their mean and half their difference.
5. For (d), find in-plane forces that balance, vanish at the rim and fit the imposed curvature.

## Solution

### (a) Flat sharing

The faces are free, so the stress along $z$ vanishes. For equal in-plane strains $e$, Hooke's law gives $e=(\sigma-\nu\sigma)/E$, hence $\sigma=Me$. The energy density is $\tfrac12(\sigma e+\sigma e)=Me^2$.

Let $e_0$ be the midplane strain relative to the lower layer's natural size, and let $\kappa>0$ put the upper layer on the convex side. For a spherical cap of small slope,

$$e(z)=e_0+\kappa z-\varepsilon H(z),$$

where $H=1$ in the upper layer and $0$ in the lower. The energy per area is

$$U=M\int_{-h}^{h}\left[e_0+\kappa z-\varepsilon H(z)\right]^2dz .$$

The integrals needed are $\int dz=2h$, $\int z\,dz=0$, $\int z^2dz=2h^3/3$, $\int H\,dz=h$ and $\int zH\,dz=h^2/2$. Therefore

$$U=M\left[2he_0^2-2h\varepsilon e_0+h\varepsilon^2-\varepsilon h^2\kappa+\tfrac23h^3\kappa^2\right].$$

Completing the square in $e_0$ gives

$$U=2Mh\left(e_0-\frac{\varepsilon}{2}\right)^2+\frac{Mh\varepsilon^2}{2}-M\varepsilon h^2\kappa+\frac23Mh^3\kappa^2 .$$

With $\kappa=0$ the minimum is at $e_0=\varepsilon/2$. The lower layer is stretched by $\varepsilon/2$, the upper compressed by the same amount, and

$$U_{\rm flat}=\frac{Mh\varepsilon^2}{2}.$$

If the lower layer was unstrained before release and the upper carried the whole misfit, the initial energy was $Mh\varepsilon^2$. Flat sharing has then removed half of it.

### (b) Bending

There is no product $e_0\kappa$, so bending leaves $e_0=\varepsilon/2$ unchanged. Setting the derivative with respect to $\kappa$ to zero,

$$-M\varepsilon h^2+\frac43Mh^3\kappa=0,\qquad \kappa_0=\frac{3\varepsilon}{4h}.$$

Substitution gives

$$U_{\rm bent}=Mh\varepsilon^2\left(\frac12-\frac34+\frac23\cdot\frac9{16}\right)=\frac{Mh\varepsilon^2}{8}.$$

Thus

$$\frac{U_{\rm flat}-U_{\rm bent}}{U_{\rm flat}}=1-\frac{1/8}{1/2}=\frac34 .$$

The strain profile shows where the energy went. In the lower layer, strain runs from $+\varepsilon/2$ at the interface to $-\varepsilon/4$ at the outer face; the upper layer has the opposite signs. Bending relieves most of each layer but leaves the strain jump at the interface intact.

It remains to allow unequal curvatures. Write the in-plane strains as $e_x=s+d$ and $e_y=s-d$. The isotropic plane-stress energy density becomes

$$\frac{E}{2(1-\nu^2)}\left(e_x^2+e_y^2+2\nu e_xe_y\right)=Ms^2+M\frac{1-\nu}{1+\nu}d^2 .$$

The misfit enters $s$ but not $d$. With curvatures $\bar\kappa+q$ and $\bar\kappa-q$, and no difference between the midplane strains, $d=qz$ and

$$U=\frac{Mh\varepsilon^2}{2}-M\varepsilon h^2\bar\kappa+\frac23Mh^3\left[\bar\kappa^2+\frac{1-\nu}{1+\nu}q^2\right].$$

A difference between midplane strains, or a shear or twist, would also add positive energy. The minimum has $q=0$: a sphere.

### (c) The silicon-based disc

For a cubic (001) layer, zero stress along $z$ requires $e_z=-2c_{12}e/c_{11}$. Inserting this in $\sigma=(c_{11}+c_{12})e+c_{12}e_z$ gives

$$M=c_{11}+c_{12}-\frac{2c_{12}^2}{c_{11}}=180.7\ \text{GPa}.$$

Since 1 GPa nm equals 1 J/m², the energy before release is $180.7\times50\times(0.002)^2$ J/m², or 36.1 mJ/m². Flat sharing leaves 18.1 mJ/m², and bending leaves 4.5 mJ/m², one eighth of the initial energy.

The curvature is $3(0.002)/(4\times50)=3.0\times10^{-5}$ nm⁻¹, a radius of 33.3 µm. The ideal edge deflection is $w_0=\kappa_0a^2/2=60$ nm.

In the flat state the stresses are $\pm M\varepsilon/2=\pm181$ MPa, with the lower layer in tension. After bending, the linear model of (b) still gives $\pm181$ MPa at the interface, while the outer faces carry $-90$ MPa below and $+90$ MPa above; the stretching treated in (d) shifts these values. Bending therefore lowers the stored energy without lowering the peak stress.

### (d) The cost of making a sphere

Impose $w=-\kappa r^2/2$ on the midplane, and let $u$ be the additional radial displacement. The extra strains are $e_r=u'+\kappa^2r^2/2$ and $e_\theta=u/r$, so

$$e_r-(re_\theta)'=\frac{\kappa^2r^2}{2}.$$

In-plane balance requires $N_\theta=(rN_r)'$. A pair that satisfies it and leaves the rim free is

$$N_r=A(a^2-r^2),\qquad N_\theta=A(a^2-3r^2).$$

Let $t=2h$. Using $Ete_r=N_r-\nu N_\theta$ and $Ete_\theta=N_\theta-\nu N_r$, the left side of the strain condition is $8Ar^2/(Et)$. Hence $A=Et\kappa^2/16$.

The energy density per area is $(N_r^2+N_\theta^2-2\nu N_rN_\theta)/(2Et)$. With $p=r^2/a^2$, the area averages of $(1-p)^2$, $(1-3p)^2$ and $(1-p)(1-3p)$ are $1/3$, $1$ and $0$. The mean stretching energy is

$$U_s=\frac{A^2a^4}{2Et}\cdot\frac43=\frac{Et\,\kappa^4a^4}{384}.$$

It adds to $U$ without a cross term, because the strain found in (b) averages to zero through the thickness. At $\kappa_0$, inserting $E=(1-\nu)M$, $t=2h$, $\varepsilon=4h\kappa_0/3$ and $\kappa_0a^2=2w_0$ gives

$$S=\frac{U_s}{U_{\rm flat}}=\frac{3(1-\nu)}{128}\left(\frac{w_0}{h}\right)^2 .$$

For curvature along ⟨100⟩, $\nu=c_{12}/(c_{11}+c_{12})=0.278$, so $S=0.0244$. The disc lowers this cost by bending slightly less. With $x=\kappa/\kappa_0$,

$$\frac{U}{U_{\rm flat}}=\frac14+\frac34(x-1)^2+Sx^4,\qquad \frac32(x-1)+4Sx^3=0 .$$

The root is $x=0.945$, and the removed fraction falls from 75 to 72.8 percent. This $x$ is close to the average over the disc. If the curvature is free to vary, it is about $0.89\kappa_0$ at the centre and $0.98\kappa_0$ at the rim, while the removed fraction changes by only about 0.1 percentage point. The forces $N_r$ and $N_\theta$ also change the stresses found in (c): they add $E\kappa^2a^2/16$, about 26 MPa of tension, at the centre and twice that in hoop compression at the rim. Just inside the rim the upper layer's compression at the interface therefore reaches about 230 MPa in this isotropic estimate, rather than 181 MPa; with silicon's cubic stiffness and a freely varying curvature it is about 237 MPa.

For unequal uniform curvatures, the source of stretching is their product, so $\kappa^2$ is replaced by $\bar\kappa^2-q^2$. With $X=\bar\kappa/\kappa_0$ and $Q=q/\kappa_0$,

$$\frac{U}{U_{\rm flat}}=1+\frac34\left[X^2-2X+\frac{1-\nu}{1+\nu}Q^2\right]+S(X^2-Q^2)^2 .$$

The sphere loses stability when the coefficient of $Q^2$ vanishes: $2SX^2=\tfrac34(1-\nu)/(1+\nu)$. Equilibrium at $Q=0$ gives $1-X=\tfrac83SX^3$. Combining them yields $1-X=X(1-\nu)/(1+\nu)$, so $X=(1+\nu)/2$ and $S=\tfrac32(1-\nu)/(1+\nu)^3$. Comparison with the formula for $S$ gives

$$w_0=\frac{8h}{(1+\nu)^{3/2}} .$$

Here $w_0$ is the deflection predicted without stretching. For this disc the limit is 277 nm, reached at a misfit of 0.92 percent with $a$ and $h$ fixed. In Si/SiGe that misfit needs roughly 24 percent Ge, for which the equilibrium critical thickness of a film on its support is only about 10 nm, so a coherent 50 nm layer would at best be metastable. At 0.20 percent the same limit is reached by a disc about 2.1 times wider. This estimate assumes uniform curvature and isotropic stretching. Letting the curvature vary over the disc and using silicon's cubic stiffness lowers the limit by about 3 percent, to 269 nm.

### Beside real membranes

The example can be read as a silicon layer joined to a SiGe layer with roughly 5 percent Ge, which gives this misfit. Larger misfits or wider membranes make the spherical assumption worse. Silicon is also anisotropic: using the ⟨110⟩ Poisson ratio, 0.061, in the isotropic stretching estimate gives 72.3 percent removed. The rim matters less. An axisymmetric finite-element calculation of an isotropic disc with these proportions, without stretching by Gaussian curvature, gives 74.3 percent when the flat reference is held on a frictionless base. Real faces also carry surface stress. A rough 1 N/m on one face, compared with the layer force $M\varepsilon h/2$, changes the curvature by 11 percent. The elastic energy removed from the layers is then about 74 percent, because the energy is stationary at $\kappa_0$.

## Variation 1: a forced cylinder

*Suppose one curvature is held at zero. What fraction is removed?*

Now $q=\bar\kappa$, and the square bracket in the bending energy of (b) becomes

$$\bar\kappa^2\left(1+\frac{1-\nu}{1+\nu}\right)=\frac{2\bar\kappa^2}{1+\nu}.$$

The linear term is unchanged while the quadratic coefficient grows by $2/(1+\nu)$. The energy gain, which is the linear coefficient squared over four times the quadratic one, is therefore multiplied by $(1+\nu)/2$:

$$\text{removed fraction}=\frac34\cdot\frac{1+\nu}{2}.$$

For $\nu=0.278$ this is 47.9 percent. A cylinder gains less from bending, but it has no Gaussian curvature and avoids the stretching cost, which grows as $a^4$ at fixed curvature. This is why a sufficiently wide membrane favours a nearly cylindrical shape.

## Variation 2: unequal layers

*Can another choice of thicknesses and moduli remove more than 75 percent by spherical bending?*

Let $A_i=M_ih_i$, and let $d=(h_1+h_2)/2$ be the distance between the layer centres. If $p_i$ is the mean elastic strain in layer $i$, then $p_2-p_1=\kappa d-\varepsilon$. Minimizing $A_1p_1^2+A_2p_2^2$ under this condition, and adding the variation of strain within each layer, gives

$$U=C(\varepsilon-\kappa d)^2+B\kappa^2,$$

$$C=\frac{A_1A_2}{A_1+A_2},\qquad B=\frac{A_1h_1^2+A_2h_2^2}{12}.$$

The flat energy is $C\varepsilon^2$. The minimum is at $\kappa=Cd\varepsilon/(Cd^2+B)$, with energy $CB\varepsilon^2/(Cd^2+B)$. The removed fraction is $R/(1+R)$, where

$$R=\frac{Cd^2}{B}=\frac{3A_1A_2(h_1+h_2)^2}{(A_1+A_2)(A_1h_1^2+A_2h_2^2)} .$$

The Cauchy inequality states

$$(h_1+h_2)^2\le(A_1h_1^2+A_2h_2^2)\left(\frac1{A_1}+\frac1{A_2}\right),$$

so $R\le3$. Within this linear model, 75 percent is the ceiling, reached when $M_1h_1^2=M_2h_2^2$.

For equal moduli the fraction reduces to $3h_1h_2/(h_1+h_2)^2$. Making one layer 10 percent thicker lowers it only to 74.8 percent. For a very thin film on a thick substrate, $h_2\ll h_1$, it tends to $3h_2/h_1$: the substrate is then too stiff for bending to relieve much of the film's energy.
